# Binding energy of a hydrogenic donor at an impenetrable surface

A shallow donor in a semiconductor holds its electron in an orbit many lattice constants wide. If the donor lies in the boundary plane of the crystal, or at an interface with a high barrier, half of the space that this orbit would fill is closed to the electron. The attraction at a given distance is unchanged if image charges are ignored, yet the electron must now avoid the plane that contains the donor. How much binding is left, and what does the orbit look like?

## Model and statement

Let the electron occupy $z>0$ and let the donor, of charge $+e$, sit at the origin. The assumptions are:

1. The conduction band is parabolic with one isotropic effective mass $m$, and the envelope-function description holds.
2. The wall is impenetrable: the envelope $\psi$ vanishes at $z=0$.
3. The semiconductor has permittivity $\varepsilon$, and all image charges are left out.
4. The band is flat apart from the donor potential, and other donors are far away.

The envelope equation is
$$-\frac{\hbar^2}{2m}\nabla^2\psi-\frac{e^2}{4\pi\varepsilon r}\psi=E\psi .$$
Measure lengths in $a^*=4\pi\varepsilon\hbar^2/(me^2)$ and energies in $Ry^*=\hbar^2/(2ma^{*2})$. The kinetic prefactor becomes 1. The potential prefactor becomes 2, because $e^2/(4\pi\varepsilon a^*)=\hbar^2/(ma^{*2})=2Ry^*$. Hence
$$H=-\nabla^2-\frac{2}{r}.$$
The zero of energy is the band edge far from the donor. The wall does not move it: without the donor, the states $\sin(k_zz)\,e^{i(k_xx+k_yy)}$ have energies $k^2$, which start at zero. The binding energy is $B=-E$.

**Theorem.** Under these assumptions the lowest energy is $-\tfrac14Ry^*$, one quarter of the bulk value $-Ry^*$. The ground envelope is unique up to a phase:
$$\psi_0=\frac{1}{4\sqrt{\pi}}\,z\,e^{-r/2},\qquad z>0 .$$
It is the upper half of the hydrogenic $2p_z$ state, multiplied by $\sqrt2$ so that it is normalised on the half-space.

## Lemma 1: the envelope solves the equation

Write $\phi=z\,g(r)$ with $g=e^{-r/2}$. Since $\nabla^2z=0$ and $\partial_zg=g'z/r$,
$$\nabla^2\phi=z\left(g''+\frac{2g'}{r}\right)+2\partial_zg=z\left(g''+\frac{4g'}{r}\right).$$
Here $g'=-g/2$ and $g''=g/4$, so $\nabla^2\phi=(\tfrac14-2/r)\phi$ and
$$H\phi=-\frac14\phi+\frac2r\phi-\frac2r\phi=-\frac14\phi .$$
The function vanishes at $z=0$, as required. With $u=z/r$, its norm is
$$\int_{z>0}\phi^2\,d^3r=2\pi\int_0^1u^2du\int_0^\infty r^4e^{-r}dr=2\pi\cdot\frac13\cdot24=16\pi ,$$
which gives the prefactor $1/(4\sqrt\pi)$. Over the whole space the norm would be $32\pi$; this is the origin of the factor $\sqrt2$.

## Lemma 2: no state lies lower

For any envelope of finite energy that vanishes on the wall, define
$$\mathcal E[\psi]=\int_{z>0}\left(|\nabla\psi|^2-\frac2r|\psi|^2\right)d^3r ,$$
and write $\psi=\phi f$, which is possible because $\phi>0$ inside the half-space. Then
$$\mathcal E[\psi]+\frac14\int|\psi|^2\,d^3r\ \ge\ \int\phi^2|\nabla f|^2\,d^3r\ \ge 0 .$$

**Proof.** First take $\psi$ smooth and zero near the wall and beyond some large radius. Expanding the gradient gives
$$|\nabla(\phi f)|^2=\phi^2|\nabla f|^2+|f|^2|\nabla\phi|^2+\phi\nabla\phi\cdot\nabla|f|^2 .$$
The product rule gives
$$\nabla\cdot(|f|^2\phi\nabla\phi)=|f|^2|\nabla\phi|^2+|f|^2\phi\nabla^2\phi+\phi\nabla\phi\cdot\nabla|f|^2 .$$
Subtracting the two lines leaves
$$|\nabla\psi|^2=\phi^2|\nabla f|^2-|f|^2\phi\nabla^2\phi+\nabla\cdot(|f|^2\phi\nabla\phi).$$
The divergence integrates to zero, because $f$ vanishes near the boundary. The middle term joins the potential to form $|f|^2\phi H\phi=-\tfrac14|\psi|^2$. The first relation of the lemma therefore holds as an equality for such $\psi$.

Every admissible $\psi$ is a limit of such functions $\psi_n$, with convergence of both $\psi_n$ and $\nabla\psi_n$ in the mean-square sense. The potential term also converges. To see this, expand $\int|\nabla\psi+\mathbf r\psi/(2r^2)|^2\ge0$ and use $\nabla\cdot(\mathbf r/r^2)=1/r^2$. The result is $\int|\psi|^2/r^2\le4\int|\nabla\psi|^2$, which controls $\int|\psi|^2/r$ through the Cauchy–Schwarz inequality. In any bounded region away from the wall $\phi$ has a positive minimum, so the functions $f_n$ and their gradients converge there too. The gradient integral over that region cannot exceed the limit of the left side. Letting the region grow gives the lemma. $\square$

If the left side is zero, $\nabla f=0$ throughout the half-space, so $f$ is constant and $\psi$ is proportional to $\phi$. Together with Lemma 1 this proves the surface part of the theorem.

The same argument gives the bulk value. Without a wall, $e^{-r}$ is positive and
$$-\nabla^2e^{-r}-\frac2re^{-r}=-\left(1-\frac2r\right)e^{-r}-\frac2re^{-r}=-e^{-r}.$$
Its cusp at the origin adds no boundary term, since the flux through a small sphere vanishes with the sphere's area. The lowest bulk energy is thus $-1$, and the ratio of binding energies is $\tfrac14$. $\blacksquare$

A trial state shows the lemma at work. For $f=(1+0.5z)e^{-0.2r}$, the energy computed directly from $H$ is $-0.229129\,Ry^*$. The gradient integral divided by the norm is $0.020871\,Ry^*$, and $-0.25+0.020871=-0.229129$. The equality in the proof extends to this trial state, because its boundary term $|f|^2\phi\,\partial_z\phi$ vanishes on the wall and at infinity.

## Lemma 3: why a 2p state appears

**Statement.** The bound levels are $-1/n^2$ with $n\ge2$, and their envelopes are the hydrogenic states odd in $z$.

**Proof.** Continue a half-space eigenfunction to $z<0$ by
$$\psi(x,y,-z)=-\psi(x,y,z).$$
Its value is continuous because it is zero on the plane. Its normal derivative is continuous because the derivative of an odd function is even. No extra source therefore arises on the plane, and since $1/r$ is even in $z$, the equation holds on both sides.

The donor itself lies on the plane, so that point needs care. Multiply the equation by a test function and integrate over all space. The even part of the test function contributes zero by symmetry. The odd part vanishes on the plane, so it is an allowed test function for the half-space problem, which $\psi$ already solves. The continuation is thus a full-space hydrogenic eigenfunction, including at the origin.

Conversely, every odd hydrogenic state vanishes on the plane and solves the half-space problem. Under $z\to-z$ a state with angular momentum numbers $l,m_l$ acquires the sign $(-1)^{l+m_l}$. The $1s$ state is even and is excluded. Each level $n\ge2$ contains the odd state $l=1$, $m_l=0$. $\square$

At $n=2$, the states $2s$, $2p_x$ and $2p_y$ are even in $z$ and fail the wall condition; $2p_z$ remains. The label $n=2$ does not mean that the electron is excited. The node of $2p_z$ coincides with the wall, and inside the allowed region the envelope has no node.

The levels were also computed variationally on the half-space, without assuming any reflection symmetry. The basis was $z^ir^ke^{-0.3r}$ with $i\ge1$ and $i+k\le7$, whose exponent differs from the $\tfrac12$ of $2p_z$. The lowest four levels with $m_l=0$ came out at $-0.249999$, $-0.111111$, $-0.0625$ and $-0.0625\,Ry^*$, in agreement with $-1/4$, $-1/9$ and the pair $4p,4f$ at $-1/16$.

The role of the wall condition can be isolated. Keep the half-space and the donor, but require $\partial_z\psi=0$ at $z=0$ instead of $\psi=0$. The continuation is then even, and half of the $1s$ state is allowed. The variational calculation gives $-1.000000\,Ry^*$. Halving the space does not by itself weaken the binding; the forced zero in the donor plane does.

## Size of the state and division of the energy

For the density $z^2e^{-r}/(16\pi)$, the angular and radial integrals separate:
$$\langle r^su^t\rangle=\frac{2\pi}{16\pi}\int_0^1u^{2+t}du\int_0^\infty r^{4+s}e^{-r}dr=\frac{(4+s)!}{8(t+3)} .$$
Hence
$$\langle r\rangle=5,\quad\langle z\rangle=\frac{15}{4},\quad\left\langle\frac1r\right\rangle=\frac14,\quad\left\langle\frac1z\right\rangle=\frac38,\quad\left\langle\frac{z}{r^3}\right\rangle=\frac1{16}.$$
The potential energy is $-2\cdot\tfrac14=-\tfrac12$, so the kinetic energy is $-\tfrac14+\tfrac12=+\tfrac14$. In the bulk $1s$ state $\langle1/r\rangle=1$, and the two parts are $-2$ and $+1$. Both are four times larger than at the surface. On the axis above the donor the density varies as $z^2e^{-z}$, with its maximum at $z=2$.

## Remark 1: a donor slightly below the surface

Move the donor to depth $d$. The potential is $-2(r^2-2dz+d^2)^{-1/2}$, and its derivative at $d=0$ is $-2z/r^3$. The first-order change of the envelope does not contribute to the energy, because the energy is stationary at an eigenstate. Therefore
$$\left.\frac{dE}{dd}\right|_{0}=-2\left\langle\frac{z}{r^3}\right\rangle=-\frac18 .$$

The opposite limit is the bulk donor. Seen from the donor, a larger $d$ means a larger allowed region, so the lowest energy cannot rise with $d$. It cannot fall below $-1$ either, since a half-space envelope extended by zero is a trial state for the bulk problem. A $1s$ function cut off smoothly at the wall has an energy that tends to $-1$ as $d\to\infty$. The binding therefore goes from $\tfrac14$ to 1 without ever decreasing, and the one-quarter rule belongs to the end point $d=0$.

## Remark 2: a wall of finite height

Suppose the barrier has height $V_0$ and mass $m_b$. If lateral motion, the Coulomb potential in the barrier and the binding energy are neglected beside $V_0$, the envelope there decays as $e^{\kappa z}$ with $\kappa=\sqrt{2m_bV_0}/\hbar$. Continuity of $\psi$ and of $m^{-1}\partial_z\psi$, with the local mass on each side, gives
$$\psi=\lambda\,\partial_z\psi\quad\text{at }z=0^+,\qquad\lambda=\frac{m_b}{m\kappa}.$$

To find the shift, apply Green's identity to this soft-wall solution $\psi$ and the hard-wall solution $\phi$. The outward normal is $-\hat z$, and $\phi=0$ on the plane, so
$$\int_{z>0}(\phi\nabla^2\psi-\psi\nabla^2\phi)\,d^3r=\int_{z=0}\psi\,\partial_z\phi\,dS .$$
By the two eigenvalue equations, the left side equals $-(E+\tfrac14)\int\phi\psi$. Insert $\psi=\lambda\partial_z\psi$ on the right, and then replace $\psi$ by $\phi$ to leading order:
$$E+\frac14\simeq-\lambda\,\frac{\int(\partial_z\phi)^2dS}{\int\phi^2d^3r}=-\lambda\,\frac{2\pi\int_0^\infty\rho e^{-\rho}d\rho}{16\pi}=-\frac{\lambda}{8}.$$
The slope equals that for donor depth, because $\psi=\lambda\partial_z\psi$ makes the envelope extrapolate linearly to zero at $z=-\lambda$. A variational calculation at small $\lambda$ gives a slope of $-0.12499$.

## Remark 3: restoring the image charges

Let the outer medium have permittivity $\varepsilon_o<\varepsilon$. A charge $Q$ inside the semiconductor produces there the field of $Q$ and of an image $Q'$ at the mirror point. In the outer medium the field is that of a charge $Q''$ at the position of $Q$. Continuity of the potential and of the normal displacement requires
$$\frac{Q+Q'}{\varepsilon}=\frac{Q''}{\varepsilon_o},\qquad Q-Q'=Q'' .$$
Eliminating $Q''$ gives $Q'=qQ$ with
$$q=\frac{\varepsilon-\varepsilon_o}{\varepsilon+\varepsilon_o}>0 .$$

A donor just inside the surface coincides with its image, so the electron is attracted by $(1+q)e$. The electron is also repelled by its own image, which lies at distance $2z$. Integrating that force from infinity gives the energy
$$\int_z^\infty\frac{qe^2}{4\pi\varepsilon(2z')^2}dz'=\frac{qe^2}{16\pi\varepsilon z}\ \longrightarrow\ \frac{q}{2z}$$
in scaled units. The complete potential is $-2(1+q)/r+q/(2z)$. The self-image term vanishes far from the surface and is positive, so the zero of energy stays in place. To first order,
$$\Delta E=q\left(-2\cdot\frac14+\frac12\cdot\frac38\right)=-\frac{5q}{16}.$$
The variational slope at small $q$ is $-0.31250$, in agreement.

For larger $q$, use the trial envelope $ze^{-\beta r/2}$. Kinetic energy scales as $\beta^2$, and both potentials scale as $\beta$:
$$E(\beta)=\frac{\beta^2}{4}-\beta\left(\frac12+\frac{5q}{16}\right).$$
The minimum lies at $\beta=1+5q/8$, which gives
$$E\le-\frac14\left(1+\frac{5q}{8}\right)^2 .$$
This is an upper bound on the energy, hence a lower bound on the binding. For $q>0$ the donor is bound more strongly than the theorem states: the enhanced attraction outweighs the self-image repulsion.

## Example: a donor at a GaAs/AlGaAs interface

Take the following as exact inputs to the model, which real materials match only roughly: $m=0.067\,m_e$ and relative permittivity 12.9 for GaAs; $m_b=0.09\,m_e$, relative permittivity 12.0 and barrier height 0.25 eV for AlGaAs. The effective Bohr radius is the atomic one times $12.9/0.067$, which gives $a^*=10.19$ nm. The effective Rydberg is the atomic one times $0.067/12.9^2$, which gives $Ry^*=5.478$ meV. The theorem then yields
$$B=\frac{5.478\ \text{meV}}{4}=1.37\ \text{meV}.$$
The density on the axis peaks at $2a^*=20.4$ nm. The mean distance from the wall is $3.75a^*=38.2$ nm, and that from the donor is $5a^*=50.9$ nm.

The corrections below are each taken alone, with the other assumptions kept.

**Barrier penetration.** The decay length is $1/\kappa=1.301$ nm, so $\lambda=(0.09/0.067)\times1.301=1.748$ nm, or $0.1716a^*$. The first-order gain in binding is $0.1716\times5.478/8=0.12$ meV. The variational solution of the soft-wall model gives $B=1.505$ meV, a gain of 0.14 meV, or 10% of the hard-wall binding.

**Images.** For AlGaAs, $q=0.9/24.9=0.0361$, and the binding rises to 1.43 meV, about 5% above the theorem. If the outer medium is vacuum, with the GaAs parameters and the hard wall held fixed, $q=11.9/13.9=0.856$. The one-parameter bound gives at least 3.2 meV, and the larger basis gives 3.26 meV. That is $0.595\,Ry^*$, or 2.4 times the value without images. One quarter is therefore a poor estimate for this free-surface model.

**Position.** A depth of 0.57 nm, about one lattice constant, adds $0.57/10.19\times5.478/8=0.04$ meV.

**Interface field.** A sheet charge of $10^{10}$ elementary charges per cm², with all its flux entering the GaAs, produces 1.40 kV/cm. Over the mean distance from the wall this amounts to $eF\langle z\rangle=5.4$ meV, four times the binding. The two energies become equal at 0.36 kV/cm. This comparison does not give a shifted level, and the flat-band assumption fails at much weaker fields. For a force away from the wall, write $f=eFa^*/Ry^*$. The scaled potential on the axis, $-2/z-fz$, then has a maximum of $-2\sqrt{2f}$ at $z=\sqrt{2/f}$. It falls to the unshifted level $-\tfrac14$ at $f=1/128$, or 0.042 kV/cm; the field also lowers the level, so the actual crossing lies higher, near $f\approx0.011$ or 0.058 kV/cm. There the level is still a narrow resonance, of width about $3\times10^{-4}Ry^*$; at 0.36 kV/cm the width has grown to about $0.2\,Ry^*$, comparable with the binding itself. In weaker fields the electron escapes by tunnelling. At the two fields quoted above it can leave over the barrier, and no well-defined bound level remains. A force towards the wall instead forms a surface well with a new reference energy.

**Temperature and density.** At 4.2 K, $k_BT=0.36$ meV, about a quarter of the binding; the two are equal at 15.9 K. This is an energy scale, not an ionisation temperature, which also depends on the donor density. One donor per disc of radius $\langle r\rangle$ corresponds to $1.2\times10^{10}$ cm⁻². Near that density the assumption of an isolated donor is no longer safe.

GaAs/AlGaAs suits the theorem because the GaAs conduction-band mass is nearly isotropic and the permittivities nearly match. For this interface, penetration and images change the binding by about 10% and 5%. The flat-band assumption needs more care: with the sheet charge used above, the potential energy $eF\langle z\rangle$ is already about four times the binding. In silicon the mass of each conduction-band valley is strongly anisotropic. If a principal axis of the valley is normal to the wall, the odd continuation still works, but the levels are no longer $-1/n^2$ and the fraction must be calculated anew. Raising the degree of the variational basis from 6 to 7 shifts the penetration and image results by less than $10^{-4}$ meV.

## Values computed for the example and the checks

```
MODEL, energies in Ry*, lengths in a*
Hard wall, lowest four m=0 levels: [-0.249999 -0.111111 -0.0625   -0.0625  ] Ry*
Zero-slope wall, lowest level: -1.000000 Ry*
Mean r: 5.0000 a*; mean z: 3.7500 a*
Mean 1/r: 0.2500 1/a*; mean 1/z: 0.3750 1/a*
Mean z/r^3: 0.06250 1/a*^2
Energy slope with donor depth: -0.12500 Ry*/a*
Trial c = 0.5 1/a*, b = 0.2 1/a*: energy -0.229129 Ry*
Trial excess from gradient integral: 0.020871 Ry*
Soft-wall slope from Ritz: -0.12499 Ry*/a*
Image slope dE/dq from Ritz: -0.31250 Ry*
EXAMPLE, rough GaAs / AlGaAs parameters
GaAs mass: 0.067 m_e; relative permittivity: 12.9
AlGaAs mass: 0.09 m_e; relative permittivity: 12.0
Barrier height: 0.25 eV
Effective Bohr radius a*: 10.19 nm
Bulk binding Ry*: 5.478 meV
Surface-donor binding: 1.369 meV
Density peak on the axis: z = 20.4 nm
Mean distance from wall: 38.2 nm
Mean distance from donor: 50.9 nm
NEGLECTED EFFECTS, each taken alone
Barrier decay length: 1.301 nm; lambda: 1.748 nm
lambda/a*: 0.1716
Soft wall, first-order binding gain: 0.117 meV
Soft wall, Ritz binding: 1.505 meV
  basis shift, degree 6 to 7: 2.7e-05 meV
Images at AlGaAs: q = 0.0361
  one-parameter binding: 1.432 meV
  Ritz binding: 1.432 meV = 0.2614 Ry*
  basis shift, degree 6 to 7: 5.1e-09 meV
Images at vacuum: q = 0.8561
  one-parameter binding: 3.227 meV
  Ritz binding: 3.260 meV = 0.5952 Ry*
  basis shift, degree 6 to 7: 2.7e-06 meV
Donor depth 0.57 nm, first-order binding gain: 0.038 meV
Sheet charge 1e+10 e/cm2 gives field: 1.40 kV/cm
  e F <z> at that field: 5.36 meV
Field where e F <z> equals binding: 0.358 kV/cm
Thermal energy at 4.2 K: 0.362 meV
Temperature where kT equals binding: 15.9 K
Donor density 1/(pi <r>^2): 1.23e+10 1/cm2
```
